\section*{When a diatomic ion etches more than an atomic ion}

\section{Problem}

A chlorinated silicon surface is etched at normal incidence by singly charged ions. An atomic ion of energy $E$ removes on average
\begin{equation}
Y_1(E)=
\begin{cases}
A\left(\sqrt{E}-\sqrt{E_{\rm th}}\right), & E>E_{\rm th},\\
0, & E\le E_{\rm th},
\end{cases}
\label{eq:law}
\end{equation}
silicon atoms. Here $E_{\rm th}$ is the threshold energy and $A$ a constant.

The atomic ions are now replaced by homonuclear diatomic ions of the same total energy $E$, at the same ion current. Each diatomic ion is treated as two atoms that strike the surface independently, each obeying (\ref{eq:law}) with the same $A$ and $E_{\rm th}$. The energy needed to break the bond is neglected, and neutral chlorine is assumed plentiful. At which energies does the diatomic ion remove more silicon per ion? Evaluate the answer for $E_{\rm th}=16$~eV and $A=0.4$~eV$^{-1/2}$.

\section{A tempting solution}

Each atom of the molecule carries half the energy. The yield follows a square root, so half the energy gives $1/\sqrt2$ of the yield. Two atoms then give
\begin{equation}
Y_2(E)=2\,\frac{Y_1(E)}{\sqrt2}=\sqrt2\,Y_1(E).
\label{eq:wrong}
\end{equation}
On this argument the diatomic ion is better by 41\% at every energy above threshold.

\section{Where it fails}

Try $E=25$~eV. The atomic ion yields $0.4\,(5-4)=0.400$ atoms, so (\ref{eq:wrong}) promises $0.57$ for the diatomic ion. But each of its atoms carries 12.5~eV, which is below the 16~eV threshold, and the true model yield is zero.

The fault is the step $Y_1(E/2)=Y_1(E)/\sqrt2$. It holds for a pure square root, but (\ref{eq:law}) also contains the constant $-A\sqrt{E_{\rm th}}$, which does not shrink when the energy is halved. For $E>2E_{\rm th}$,
\begin{equation}
Y_1(E/2)=\frac{A\sqrt E}{\sqrt2}-A\sqrt{E_{\rm th}}
=\frac{Y_1(E)}{\sqrt2}-\left(1-\frac1{\sqrt2}\right)A\sqrt{E_{\rm th}} .
\end{equation}
The last term is what the tempting solution drops. The molecule pays the threshold term twice, once for each atom.

\section{Correct solution}

\subsection{Energy of each atom}

Both kinds of ion carry one elementary charge and gain the same energy $E$ if they cross the same sheath voltage without collisions. The two atoms of the molecule have equal mass $m$ and, with internal motion neglected, a common speed $V$. From $E=\frac12(2m)V^2$ each atom has $\frac12mV^2=E/2$. The diatomic yield is therefore
\begin{equation}
Y_2(E)=2Y_1(E/2)=
\begin{cases}
A\left(\sqrt{2E}-2\sqrt{E_{\rm th}}\right), & E>2E_{\rm th},\\
0, & E\le 2E_{\rm th},
\end{cases}
\end{equation}
where $2\sqrt{E/2}=\sqrt{2E}$ was used.

\subsection{Comparison range by range}

For $E\le E_{\rm th}$ both yields vanish. For $E_{\rm th}<E\le2E_{\rm th}$ the atomic ion etches and the diatomic ion does not. For $E>2E_{\rm th}$,
\begin{align}
Y_2-Y_1&=A\left(\sqrt2\sqrt E-2\sqrt{E_{\rm th}}-\sqrt E+\sqrt{E_{\rm th}}\right)\nonumber\\
&=A\left[(\sqrt2-1)\sqrt E-\sqrt{E_{\rm th}}\right].
\label{eq:gap}
\end{align}
This increases with $E$, so it changes sign once, at
\begin{equation}
\sqrt{E^*}=\frac{\sqrt{E_{\rm th}}}{\sqrt2-1}
=\frac{(\sqrt2+1)\sqrt{E_{\rm th}}}{(\sqrt2-1)(\sqrt2+1)}
=(1+\sqrt2)\sqrt{E_{\rm th}},
\end{equation}
because the last denominator equals $2-1=1$. Squaring gives
\begin{equation}
E^*=(3+2\sqrt2)\,E_{\rm th}\approx5.83\,E_{\rm th}.
\label{eq:result}
\end{equation}
This exceeds $2E_{\rm th}$, so the branch used is the right one. In this model the diatomic ion removes more per ion if and only if $E>E^*$.

\subsection{Size of the loss and of the gain}

Between $E_{\rm th}$ and $2E_{\rm th}$ the deficit $Y_1-Y_2=Y_1$ grows; beyond $2E_{\rm th}$ it falls, by (\ref{eq:gap}). Its maximum is thus at $2E_{\rm th}$ and equals $(\sqrt2-1)A\sqrt{E_{\rm th}}$. With $x=\sqrt{E/E_{\rm th}}$, the ratio above $2E_{\rm th}$ is
\begin{equation}
\frac{Y_2}{Y_1}=\frac{\sqrt2\,x-2}{x-1}
=\frac{\sqrt2\,(x-1)-(2-\sqrt2)}{x-1}
=\sqrt2-\frac{2-\sqrt2}{x-1}.
\end{equation}
The tempting factor $\sqrt2$ is the high-energy limit, approached from below as slowly as $1/\sqrt E$.

The advantage is per ion, not per delivered atom. The yield per atom of the molecule is $Y_1(E/2)$, which is less than $Y_1(E)$ whenever $E>E_{\rm th}$.

\subsection{Why the square root matters}

Replace the law by $A_p(E^p-E_{\rm th}^p)$ above threshold, with $0<p\le1$. For $E>2E_{\rm th}$ the same subtraction gives
\begin{equation}
Y_2-Y_1=A_p\left[(2^{1-p}-1)E^p-E_{\rm th}^p\right].
\end{equation}
For $p<1$ the crossing is at $E^*/E_{\rm th}=(2^{1-p}-1)^{-1/p}$. For $p=1$ the first term vanishes and the diatomic ion never catches up. Splitting the energy raises the sum of the power terms because $E^p$ with $p<1$ is concave, and that gain must first repay the second threshold term.

For $n$ equal atoms and the square-root law, with $E>nE_{\rm th}$,
\begin{equation}
Y_n-Y_1=A\left[(\sqrt n-1)\sqrt E-(n-1)\sqrt{E_{\rm th}}\right].
\end{equation}
Since $n-1=(\sqrt n-1)(\sqrt n+1)$, the crossing is at $(1+\sqrt n)^2E_{\rm th}$, which is $9E_{\rm th}$ for four atoms.

\section{Numbers for chlorine on silicon}

With $E_{\rm th}=16$~eV, (\ref{eq:result}) gives $E^*=5.8284\times16=93.3$~eV. The common yield there is
\begin{equation}
A\left(\sqrt{E^*}-\sqrt{E_{\rm th}}\right)=\sqrt2\,A\sqrt{E_{\rm th}}=1.414\times0.4\times4=2.26 .
\end{equation}
The etch rate is ion flux times yield divided by the silicon atom density. At 1~mA/cm$^2$ the flux is $6.242\times10^{15}$~cm$^{-2}$s$^{-1}$ and the density is $4.994\times10^{22}$~cm$^{-3}$. A yield of one then means $1.25\times10^{-7}$~cm/s, or 75~nm/min.

\begin{center}
\begin{tabular}{rcccc}
$E$ (eV) & $Y_1$ & $Y_2$ & Cl$^+$ (nm/min) & Cl$_2^+$ (nm/min)\\
25 & 0.40 & 0 & 30 & 0\\
50 & 1.23 & 0.80 & 92 & 60\\
100 & 2.40 & 2.46 & 180 & 184\\
200 & 4.06 & 4.80 & 304 & 360
\end{tabular}
\end{center}

At 200~eV the ratio is 1.18, still far from 1.41. The largest deficit, 0.66 atoms per ion, occurs at 32~eV.

If a fraction $f$ of the ions is diatomic, the mean yield is $Y_1+f(Y_2-Y_1)$. At $E^*$ it does not depend on $f$. At fixed ion current and energy, a drift in ion composition therefore leaves the model's etch rate unchanged near 93~eV, while at 50~eV going from all Cl$^+$ to all Cl$_2^+$ costs about a third of it.

\section{What moves the crossing}

\paragraph{Unequal prefactors.} Let the atoms of the molecule have prefactor $gA$, for instance because their two impacts overlap. Equality requires $g(\sqrt2\,x-2)=x-1$, hence
\begin{equation}
x^*=\frac{2g-1}{\sqrt2\,g-1},\qquad g>\frac1{\sqrt2}.
\label{eq:g}
\end{equation}
For $g\le1/\sqrt2$ there is no crossing: the difference $(\sqrt2g-1)x-(2g-1)$ equals $1-\sqrt2<0$ at $x=\sqrt2$ and does not rise from there. The crossing is sensitive to $g$: it moves to 138~eV for $g=0.9$ and to 75~eV for $g=1.1$.

\paragraph{What is held fixed.} Suppose that two plasmas, each with one kind of positive ion, are compared at equal ion density and electron temperature instead of equal current. If the ions leave at the Bohm speed $\sqrt{k_BT_e/M}$, the doubled mass multiplies the molecular flux by $1/\sqrt2$. In the etch rate this factor acts as $g=1/\sqrt2$, and the diatomic ion then wins at no energy.

\paragraph{Bond energy.} If an energy $D$ is taken from the kinetic energy to break the bond, equality reads $\sqrt2\sqrt{E-D}-\sqrt E=\sqrt{E_{\rm th}}$. Put $E=E^*+\delta$ and expand to first order. The zeroth-order terms cancel, leaving
\begin{equation}
\frac{\sqrt2\,(\delta-D)-\delta}{2\sqrt{E^*}}=0
\quad\Rightarrow\quad
\delta=\frac{\sqrt2}{\sqrt2-1}\,D=(2+\sqrt2)\,D .
\end{equation}
The cost is magnified 3.4 times because $D$ enters with the factor $\sqrt2$, while a rise in $E$ closes the gap only with the factor $\sqrt2-1$, the difference of the two yield slopes. For a rough $D=2.5$~eV the full equation gives a shift of $+8.4$~eV.

\paragraph{Fragment release.} If neutralisation near the surface instead releases internal energy $\varepsilon$ as relative motion, each atom gains a velocity of magnitude $u$ in opposite, random directions, with $mu^2=\varepsilon$, while $mV^2=E$. The yield depends on the mean speed. With $c$ the cosine of the release angle and $u<V$,
\begin{equation}
\frac12\int_{-1}^{1}\!\sqrt{V^2+u^2+2Vuc}\;dc
=\frac{(V+u)^3-(V-u)^3}{6Vu}=V+\frac{u^2}{3V}.
\end{equation}
So $\sqrt{E/2}$ is multiplied by $1+\varepsilon/(3E)$, provided both atoms stay above threshold. To first order, equality now requires $(\sqrt2-1)\delta/(2\sqrt{E^*})+\sqrt2\,\varepsilon/(3\sqrt{E^*})=0$, or $\delta=-\frac23(2+\sqrt2)\varepsilon$. For $\varepsilon=1$~eV the shift is $-2.3$~eV. The individual atoms spread widely, from 37.5 to 56.8~eV, but the mean speed hardly changes. Their deflection is at most $5.9^\circ$; its effect on the yield is neglected.

\paragraph{Sheath modulation.} Let both ion energies vary as $E+w\cos\phi$ with uniform phase, staying above $2E_{\rm th}$. Since the mean of $\cos^2\phi$ is $\frac12$, the mean of $\sqrt E$ falls by the factor $1-w^2/(16E^2)$ to leading order, which raises $E^*$ by $w^2/(8E^*)$. For $w=20$~eV this is 0.5~eV. The sign depends on the equal widths assumed here. In a radio-frequency sheath that the ions take many periods to cross, the heavier ion has the narrower spread, by a factor of about $1/\sqrt2$; with $w=20$~eV for the atomic ion the shift is then about $-0.4$~eV.

\section{The real process}

Chlorine plasmas used to etch silicon contain both Cl$^+$ and Cl$_2^+$. The values of $E_{\rm th}$, $A$ and the current are rough, illustrative choices. The threshold alone matters much: 12 or 20~eV instead of 16 moves the crossing to 70 or 117~eV, with the ratio 5.83 unchanged. Exponents of 0.4 and 0.6 give 84 and 107~eV. A further assumption is plentiful chlorine. If silicon leaves as SiCl$_2$ or SiCl$_4$, the yield at $E^*$ consumes 4.5 or 9.1 chlorine atoms per ion, and the molecule's extra atom covers 22\% or 11\% of that. If removal were limited by the chlorine supply, this extra atom would favour the molecule. The present model does not fix the size of that effect, which may vary with energy. As an illustration only, a constant $g$ of 1.1 or 1.2 in (\ref{eq:g}) puts the crossing at 75 or 65~eV. The 93~eV is therefore a model value, uncertain by some tens of eV. The numerical output lists these cases.

\section*{Calculated quantities}
\begin{verbatim}
threshold Eth = 16.0 eV
prefactor A = 0.40 eV^-1/2
ion current density = 1.0 mA/cm2
ion flux = 6.242e+15 ions/(cm2 s)
silicon atom density = 4.994e+22 atoms/cm3
etch rate for unit yield = 74.99 nm/min
crossing ratio E*/Eth = 5.8284 (dimensionless)
crossing energy E* = 93.25 eV
common yield at E* = 2.263 Si/ion
common etch rate at E* = 169.7 nm/min
largest deficit = 0.663 Si/ion at 32.0 eV
E = 25 eV: yield Cl+ 0.400, Cl2+ 0.000 Si/ion; ratio Cl2+/Cl+ 0.000
E = 25 eV: etch rate Cl+ 30.0, Cl2+ 0.0 nm/min
E = 50 eV: yield Cl+ 1.228, Cl2+ 0.800 Si/ion; ratio Cl2+/Cl+ 0.651
E = 50 eV: etch rate Cl+ 92.1, Cl2+ 60.0 nm/min
E = 100 eV: yield Cl+ 2.400, Cl2+ 2.457 Si/ion; ratio Cl2+/Cl+ 1.024
E = 100 eV: etch rate Cl+ 180.0, Cl2+ 184.2 nm/min
E = 200 eV: yield Cl+ 4.057, Cl2+ 4.800 Si/ion; ratio Cl2+/Cl+ 1.183
E = 200 eV: etch rate Cl+ 304.2, Cl2+ 359.9 nm/min
3 atoms per ion: crossing ratio = 7.464 (dimensionless)
4 atoms per ion: crossing ratio = 9.000 (dimensionless)
exponent p = 0.4: crossing = 83.8 eV, ratio 5.24
exponent p = 0.6: crossing = 107.1 eV, ratio 6.70
molecular prefactor factor g = 0.9: crossing = 137.6 eV
molecular prefactor factor g = 1.1: crossing = 74.6 eV
molecular prefactor factor g = 1.2: crossing = 64.5 eV
no crossing for g at or below 0.7071 (dimensionless)
product SiCl2: Cl demand at E* = 4.53 atoms/ion, extra atom supplies 22.1 %
product SiCl4: Cl demand at E* = 9.05 atoms/ion, extra atom supplies 11.0 %
threshold 12 eV: crossing = 69.9 eV
threshold 20 eV: crossing = 116.6 eV
bond cost 2.5 eV: crossing = 101.7 eV, shift +8.41 eV
bond-cost shift per eV, small cost = 3.414 eV/eV
fragment release 1.0 eV: crossing = 91.0 eV, shift -2.29 eV
fragment energies at E* = 37.5 to 56.8 eV
largest fragment deflection at E* = 5.9 degrees
modulation half-width 20 eV: crossing = 93.8 eV, shift +0.54 eV
\end{verbatim}
